# Refraction of a grazing atom by a planar surface potential

## Problem

A neutral atom with kinetic energy $E=0.15$ eV approaches a wide, flat crystal terrace at $\theta=80^\circ$ from the surface normal. The surface attracts it, and the atom gains $D=2.0$ eV on its way to the bottom of the potential well. Let $z$ be the height above the well bottom. The potential $V(z)$ depends on $z$ alone, does not change in time, vanishes far from the surface and has its minimum $V(0)=-D$. The atom loses no energy on the way in. It "strikes" the surface when it crosses the plane $z=0$.

(a) Show that the atom strikes at $15^\circ$ from the normal.

(b) Find how the angle responds to changes in $\theta$, $E$ and $D$, and examine the limits of grazing incidence and of a shallow or deep well.

(c) For the Morse well $V(z)=D[(1-e^{-az})^2-1]$ with $a=1$ Å$^{-1}$, find the height at which the path makes $45^\circ$ with the normal. What happens to the angle beyond the well bottom?

(d) Take rough parameters for copper arriving on Cu(001), and estimate how far atomic corrugation, surface motion and the energy spread of the beam move the angle.

Atomic units are used in the algebra, so $\hbar=1$. Numerical values are in eV and Å.

## Solution

### (a) The strike angle

Let $m$ be the mass of the atom and let $x$ run along the surface in the plane of incidence. Far away, where $V=0$, the momentum has magnitude $p=\sqrt{2mE}$. Its components along the surface and towards it are

$$p_\parallel=\sqrt{2mE}\,\sin\theta,\qquad p_n=\sqrt{2mE}\,\cos\theta .$$

The corresponding parts of the kinetic energy are

$$E_\parallel=\frac{p_\parallel^2}{2m}=E\sin^2\theta=0.1455\ \text{eV},\qquad E_n=\frac{p_n^2}{2m}=E\cos^2\theta=0.0045\ \text{eV}.$$

Almost all of the incoming energy therefore belongs to the motion along the surface.

The lateral force is $-\partial V/\partial x$. It vanishes because $V$ depends on $z$ alone, so $p_\parallel$ keeps its initial value. Since $V$ is also static, the total energy is conserved. With $p_n'$ the normal momentum at the well bottom,

$$\frac{p_\parallel^2+p_n'^2}{2m}-D=\frac{p_\parallel^2+p_n^2}{2m}.$$

The parallel terms cancel, which leaves

$$p_n'^2=p_n^2+2mD=2m(E\cos^2\theta+D).$$

The whole gain of 2.0 eV goes into the normal motion, whose energy rises from 0.0045 eV to 2.0045 eV. The path is bent towards the normal because the normal momentum grows while the parallel momentum stays the same.

The strike angle $\theta'$ follows from the ratio of the two components:

$$\tan\theta'=\frac{p_\parallel}{p_n'}=\frac{\sqrt{2mE}\,\sin\theta}{\sqrt{2m(E\cos^2\theta+D)}}=\frac{\sin\theta}{\sqrt{\cos^2\theta+D/E}} .$$

In the last step, numerator and denominator were divided by $\sqrt{2mE}$. An equivalent form uses the total momentum at the well bottom,

$$p'=\sqrt{p_\parallel^2+p_n'^2}=\sqrt{2m(E\sin^2\theta+E\cos^2\theta+D)}=\sqrt{2m(E+D)} .$$

Since $\sin\theta'=p_\parallel/p'$,

$$\boxed{\sin\theta'=\sin\theta\,\sqrt{\frac{E}{E+D}}}$$

With the given values,

$$\sin\theta'=0.9848\times\sqrt{\frac{0.15}{2.15}}=0.9848\times0.2641=0.2601,$$

$$\theta'=15.1^\circ=0.263\ \text{rad}.$$

To the nearest degree, the atom strikes at $15^\circ$.

Neither the mass nor the shape of the well appears in the result. The shape decides where the path bends and how long the approach takes, but the angle at the bottom depends on the depth alone. Direct integration of Newton's equations tests this. The wells were the Morse well of part (c), $-D/\cosh^2(z/\ell)$ and $-D/(1+z^2/\ell^2)^{3/2}$, with $\ell=1$ Å. The last has a tail that falls as $z^{-3}$. All three give $15.077^\circ$, as does the Morse well with a tenfold mass, in agreement with the formula.

One condition on the shape remains: the atom must be able to reach the well. If $V$ had a repulsive barrier further out, higher than $E_n=0.0045$ eV, the atom would be turned back there, although its total energy is much larger. The energy of the parallel motion cannot help it over a planar barrier.

### (b) Sensitivity and limits

Take the logarithm of the sine law:

$$\ln\sin\theta'=\ln\sin\theta+\tfrac12\ln E-\tfrac12\ln(E+D).$$

The derivative of $\ln\sin\theta'$ with respect to $\theta'$ is $1/\tan\theta'$. Differentiating with respect to each variable, with the other two held fixed, therefore gives

$$\frac{\partial\theta'}{\partial\theta}=\frac{\tan\theta'}{\tan\theta},\qquad
\frac{\partial\theta'}{\partial D}=-\frac{\tan\theta'}{2(E+D)},$$

$$\frac{\partial\theta'}{\partial E}=\frac{\tan\theta'}{2}\left(\frac1E-\frac1{E+D}\right)=\frac{\tan\theta'}{2}\,\frac{D}{E(E+D)} .$$

Here $\tan\theta'=0.269$ and $\tan\theta=5.67$. The first derivative is 0.05, so an error of one degree in the alignment of the beam moves the strike angle by about $0.05^\circ$. The second is $-0.063$ rad/eV, or $-3.6^\circ$ per eV of depth. The third is $0.84$ rad/eV, or about $0.5^\circ$ for each 0.01 eV of beam energy. Per eV, the beam energy matters more than the depth by the factor $D/E\approx13$.

For larger changes of depth the full formula is needed. At fixed $E$ and $\theta$, it gives $17.3^\circ$ for $D=1.5$ eV and $12.4^\circ$ for $D=3.0$ eV.

**Grazing incidence.** As $\theta\to90^\circ$, $\sin\theta\to1$ and the strike angle approaches

$$\theta_c=\arcsin\sqrt{\frac{E}{E+D}}=15.3^\circ .$$

This is an upper limit for the given $E$ and $D$. The $80^\circ$ beam is already within $0.3^\circ$ of it, which is why the alignment matters so little.

The same angle has a meaning for an atom that travels outwards. Suppose that it leaves the well bottom with kinetic energy $E+D$ at an angle $\alpha$ from the normal. It escapes if its normal energy exceeds the depth:

$$(E+D)\cos^2\alpha>D .$$

Writing $\cos^2\alpha=1-\sin^2\alpha$ turns this into $(E+D)\sin^2\alpha<E$, or $\alpha<\theta_c$. At a larger angle the atom is held by the planar well although its total energy is positive. Incoming atoms fill the same cone that outgoing atoms can leave through, as the reversibility of the motion requires.

**Shallow and deep wells.** As $D/E\to0$ at a fixed $\theta<90^\circ$, the square root tends to one and $\theta'\to\theta$. The bend $\theta-\theta'$ grows with $\theta$, because $\partial\theta'/\partial\theta<1$, and its limit at grazing incidence is $90^\circ-\theta_c=\arctan\sqrt{D/E}$. It is therefore small at every angle of incidence when $\sqrt{D/E}\ll1$. A small relative change of the normal momentum requires more, namely $D\ll E\cos^2\theta$. For $D\gg E$, $\sin\theta'\approx\sin\theta\sqrt{E/D}$. This approximation replaces $E+D$ by $D$ and so overestimates the sine by the factor $\sqrt{1+E/D}\approx1+E/(2D)=1.04$. The present case is thus close to the deep-well limit. At normal incidence, $\theta=0$ gives $\theta'=0$ for every depth.

**Flux on a flat terrace.** The bending does not make the deposit uneven on a planar surface. If the starting point of a path is displaced along $x$, the whole path is displaced by the same amount, because $V$ does not depend on $x$. A uniform beam therefore lands uniformly. Attraction can redistribute the arriving atoms when this symmetry is broken, for example by an island.

### (c) Where the path bends

At height $z$ the normal energy is $E\cos^2\theta-V(z)$, while the parallel energy is still $E\sin^2\theta$. The local angle $\vartheta(z)$ therefore obeys

$$\tan^2\vartheta(z)=\frac{E\sin^2\theta}{E\cos^2\theta-V(z)} .$$

At $45^\circ$ the two energies are equal. In the attractive region $V=-|V|$, so

$$E\sin^2\theta=E\cos^2\theta+|V|,$$

$$|V|=E(\sin^2\theta-\cos^2\theta)=-E\cos2\theta=0.141\ \text{eV}.$$

The sign is right, since $\cos160^\circ$ is negative. A solution on the way in requires $\theta>45^\circ$ and a well at least this deep. Both conditions hold.

To find the height in the Morse well, set $y=e^{-az}$. Then

$$|V|=D\left[1-(1-y)^2\right],\qquad (1-y)^2=1-\frac{|V|}{D}.$$

Outside the well bottom $z>0$, so $y<1$ and the positive root for $1-y$ applies:

$$y=1-\sqrt{1-\frac{|V|}{D}},\qquad z_{45}=-\frac1a\ln\left(1-\sqrt{1-\frac{|V|}{D}}\right).$$

With $|V|/D=0.0705$, $y=0.0359$ and

$$z_{45}=3.33\ \text{Å}=0.333\ \text{nm}.$$

The integrated Morse trajectory passes through $45^\circ$ at this height. Only 7% of the well depth has been gained by then. A small part of the attraction is enough to turn the path substantially, because it has to compete with the 0.15 eV of the beam and not with the full depth. Unlike the strike angle, this height depends on the shape of the well and scales as $1/a$.

The formula for $\vartheta(z)$ also shows what happens further in. The angle is smallest where the denominator is largest, which is where $V$ is lowest: at the well bottom. Beyond it the potential rises, the normal motion slows and the angle grows again. At the turning point the normal energy is zero, so $V=E\cos^2\theta$ and $\vartheta=90^\circ$. For the Morse well,

$$(1-y)^2=1+\frac{E\cos^2\theta}{D},$$

and now $z<0$, so $y>1$ and the other root applies:

$$z_t=-\frac1a\ln\left(1+\sqrt{1+\frac{E\cos^2\theta}{D}}\right)=-0.69\ \text{Å}.$$

The result of $15^\circ$ therefore belongs to a definite plane. Contact defined at another height would give a larger angle.

### (d) Corrections for copper on Cu(001)

**Atomic corrugation.** A real surface has atoms, so its potential varies along $x$ and the parallel momentum is not strictly conserved. A simple model adds the term

$$\frac C2\cos(Gx)\,e^{-\kappa z},\qquad G=\frac{2\pi}{b},$$

with period $b=2.55$ Å and peak-to-peak height $C=0.50$ eV at $z=0$. For the decay rate, suppose that this term obeys $\nabla^2\phi=a^2\phi$, as a sum of screened atomic potentials does outside the atoms. Inserting it gives $\kappa^2-G^2=a^2$, so $\kappa=\sqrt{a^2+G^2}=2.66$ Å$^{-1}$. The corrugation is felt within a fraction of an ångström of the well bottom.

The lateral force is $\tfrac12CG\sin(Gx)e^{-\kappa z}$. For an estimate, hold $x$ and the normal speed $v_n'=p_n'/m$ at their values at the well bottom. With $dt=dz/v_n'$ for the magnitude of the time step, the largest lateral impulse is

$$\Delta p_\parallel\approx\frac{CG}{2}\int_0^\infty e^{-\kappa z}\frac{dz}{v_n'}=\frac{CG}{2\kappa v_n'} .$$

If the change in $p_n'$ is neglected, then $\Delta(\tan\theta')=\Delta p_\parallel/p_n'$, and since $d\tan\theta'=d\theta'/\cos^2\theta'$,

$$\Delta\theta'\approx\cos^2\theta'\,\frac{CG}{2\kappa\,m v_n'^2}=\cos^2\theta'\,\frac{CG}{4\kappa E_n'},$$

where $E_n'=\tfrac12mv_n'^2=2.0045$ eV. This gives 0.054 rad, or about $3^\circ$.

Full trajectories from 24 equally spaced starting positions across one period strike the plane $z=0$ at angles from $11.9^\circ$ to $18.3^\circ$, with a mean of $15.1^\circ$. In this model the planar result describes the average well, while individual atoms deviate by up to about $3^\circ$.

**Recoil of the surface.** The surface atom is pulled towards the arriving one and takes up energy. As a model, let one copper atom, initially at rest, move along the normal on a spring with an oscillator quantum of 0.020 eV, and let $V$ depend on the separation of the two atoms along $z$. The parallel momentum is still conserved. If the surface atom holds energy $\varepsilon$ at the moment of contact, the energy balance of part (a) applies with $D$ replaced by $D-\varepsilon$:

$$\sin\theta'=\sin\theta\sqrt{\frac{E}{E+D-\varepsilon}} .$$

The trajectory gives $\varepsilon=0.12$ eV and $\theta'=15.5^\circ$. The loss comes out of the normal motion, so it increases the angle measured in the frame of the crystal, here by about $0.5^\circ$. Sharing of the force among several surface atoms and losses to electrons are left out.

**Thermal motion of the surface.** Seen from a surface atom that moves along the normal at speed $v_s$, the normal speed of the arriving atom is $v_n'\pm v_s$, with the plus sign when the surface atom moves outwards. Hence

$$\tan\theta'_{\rm rel}=\frac{v_\parallel}{v_n'\pm v_s},\qquad v_s=\sqrt{k_BT/m},$$

where $v_\parallel=p_\parallel/m$ and $v_s$ is the classical root-mean-square speed along one direction. At 300 K the relative angle is $14.0^\circ$ for an approaching surface atom and $16.3^\circ$ for a receding one. These are typical deviations and not bounds, since faster surface atoms occur. The estimate keeps $v_n'$ at its value for a static well, as if the rest of the surface held the well in place while one atom vibrates. If the well followed the moving atom, $v_n'$ would change as well; that change is not included.

**Energy spread of the beam.** In an effusive source the number of atoms per speed interval is proportional to $v^2e^{-mv^2/2k_BT}$. The rate at which atoms leave through the opening carries another factor $v$. Since $E=mv^2/2$ and $dE=mv\,dv$, the flux is distributed as

$$v^3e^{-mv^2/2k_BT}\,dv\ \propto\ E\,e^{-E/k_BT}\,dE .$$

Setting the derivative of $Ee^{-E/k_BT}$ to zero gives the most probable energy $E=k_BT$. At 1500 K this is 0.13 eV, close to the energy in the problem. The distribution has a long upper tail, however: its quartiles are 0.124 eV and 0.348 eV. At fixed $\theta$ and $D$ the strike angle rises with $E$, so these energies correspond directly to quartiles of the angle, $13.8^\circ$ and $22.3^\circ$. Half of such a beam strikes between these angles and a quarter strikes at more than $22.3^\circ$. Of the effects sized here, this spread is the largest. It does not alter the answer for an atom of 0.15 eV, but that answer should not be assigned to the whole beam.

**Wave nature.** The normal motion may be treated classically if the reduced wavelength $1/p_n(z)$ changes little over its own length. From $p_n(z)^2=2m[E\cos^2\theta-V(z)]$,

$$\left|\frac{d}{dz}\frac1{p_n}\right|=\frac{m|V'(z)|}{p_n^3}\ll1 .$$

For copper in the Morse well, the largest value between the well bottom and a height of 20 Å is 0.016. The condition holds in spite of the very small incoming normal energy.

**The real case.** The source temperature, lateral period and oscillator quantum are rough values for copper. The well is a model and not a computed copper surface. Its depth is of the order of the binding of a metal atom to its own crystal, which is a few eV, and the range from 1.5 to 3.0 eV moves the angle between $17.3^\circ$ and $12.4^\circ$. The corrugation of 0.50 eV is a rough scale for the energy differences between surface sites. An incidence of $80^\circ$ is a grazing geometry; at the same energy and depth, a beam closer to the normal strikes at a smaller angle. A growing film can also break the assumption of planarity: near steps and islands the potential varies along the surface over more than one lattice period, and lateral forces act before contact. The size of that effect is not estimated here. The angle of $15^\circ$ is thus a result for a wide terrace, and it should not be used to compute the shadow behind an island edge.

The main values are collected in the numerical output.

## Calculated quantities

```
incoming energy: 0.15 eV
incoming angle: 80.0 deg
well depth: 2.0 eV
sin of incoming angle: 0.9848
incoming normal energy: 0.00452 eV
parallel energy (conserved): 0.14548 eV
normal energy at well bottom: 2.00452 eV
total kinetic energy at well bottom: 2.15 eV
factor sqrt(E/(E+D)): 0.26414
sin of strike angle: 0.26012
strike angle, law: 15.077 deg = 0.2631 rad
strike angle, Morse trajectory: 15.077 deg
strike angle, sech^2 trajectory: 15.077 deg
strike angle, cubic-tail trajectory: 15.077 deg
strike angle, tenfold mass: 15.077 deg
grazing limit: 15.316 deg
Morse range parameter: 1.0 1/angstrom
|V| where angle is 45 deg: 0.1410 eV
height where angle is 45 deg: 3.328 angstrom = 0.3328 nm
turning point relative to minimum: -0.694 angstrom
atomic mass: 63.546 u
lateral period: 2.55 angstrom
corrugation, peak to peak: 0.50 eV
corrugation decay rate: 2.659 1/angstrom
corrugated strike angle, mean: 15.06 deg
corrugated strike angle, lowest: 11.85 deg
corrugated strike angle, highest: 18.34 deg
surface oscillator quantum: 0.020 eV
energy taken by surface atom: 0.1194 eV
strike angle with recoil: 15.53 deg
surface temperature: 300 K
angle seen from approaching surface atom: 14.00 deg
angle seen from receding surface atom: 16.33 deg
source temperature: 1500 K
most probable beam energy kT: 0.1293 eV
beam energy, lower quartile: 0.1243 eV
beam energy, upper quartile: 0.3480 eV
strike angle at lower quartile: 13.78 deg
strike angle at upper quartile: 22.28 deg
strike angle for depth 1.5 eV: 17.27 deg
strike angle for depth 3.0 eV: 12.41 deg
largest reduced-wavelength gradient: 0.0164 (no unit)
```
